# Lucky-electron impact damage and the lifetime of an interconnect dielectric

## What I want to show

I take a dielectric between two metal lines at voltage $V$, a distance $d$ apart, and ask how long it lasts if energetic electrons create the damage. The claim is

$$t(E)=\frac{A}{E}\,\exp\!\left(-\gamma\sqrt{E}+\frac{\alpha}{E}\right),\qquad \alpha=\frac{U}{e\lambda},\qquad eV>U, \tag{1}$$

with no damage at all for $eV\le U$. The condition on $V$ has to be written beside the formula, because the right-hand side stays finite at every $E>0$ and does not contain the cutoff.

Conventions: $e>0$ is the elementary charge, $E=V/d$ is the magnitude of the field, $x$ runs from the cathode ($x=0$) to the anode ($x=d$), $k$ is the Boltzmann constant, and $\ln$ is the natural logarithm.

## Premises

1. The field is uniform, and electrons move in one dimension, from cathode to anode.
2. An electron enters at $x=0$ with zero kinetic energy. Its collisions form a Poisson process in distance, with mean free path $\lambda$ independent of energy and field.
3. Each collision resets the kinetic energy to zero. Capture by a trap counts as a collision, and the electron later restarts from the position of the trap.
4. A collision at kinetic energy $U$ or more creates a defect with a fixed probability $p$. A collision below $U$ creates none.
5. The current is steady and of Poole-Frenkel type, with a constant mobility. The damage does not change the current or the field.
6. The dielectric fails when the defect density reaches a fixed value $N_c$ anywhere between the lines.

Premises 2 to 4 give the damage per electron, premise 5 gives the number of electrons, and premise 6 turns a rate into a time.

## Step 1: the lucky flight

Between collisions the electron gains $eE$ per unit length. To collide with energy $U$ or more, it must have flown at least

$$\ell=\frac{U}{eE}. \tag{2}$$

For a Poisson process the free path $s$ has the density $e^{-s/\lambda}/\lambda$. The probability that a flight is long enough is therefore

$$P=\int_\ell^\infty \frac{e^{-s/\lambda}}{\lambda}\,ds=e^{-\ell/\lambda}=\exp\!\left(-\frac{U}{e\lambda E}\right)=e^{-\alpha/E}. \tag{3}$$

This is a probability per flight. The damage rate also needs the number of flights per unit length, and I have to check that the start at the cathode does not spoil the count.

## Step 2: damaging collisions per unit length

The $n$-th collision lies at $x$ with the density $x^{n-1}e^{-x/\lambda}/[(n-1)!\,\lambda^n]$. Summing over $n$, I get the density of all collisions:

$$\sum_{n=1}^{\infty}\frac{x^{n-1}e^{-x/\lambda}}{(n-1)!\,\lambda^n}=\frac{e^{-x/\lambda}}{\lambda}\,e^{x/\lambda}=\frac1\lambda. \tag{4}$$

Now let $g(x)\,dx$ be the expected number of damaging collisions that one electron makes between $x$ and $x+dx$. A flight that ends at $x$ is damaging if it began at some $y\le x-\ell$.

For $x<\ell$ no such starting point exists, so $g(x)=0$.

For $x>\ell$ there are two kinds of start. The flight may have begun at the cathode, which contributes $e^{-x/\lambda}/\lambda$. Or it may have begun at an earlier collision at $y$, and by (4) these have density $1/\lambda$. Adding both,

$$g(x)=\frac{e^{-x/\lambda}}{\lambda}+\int_0^{x-\ell}\frac1\lambda\,\frac{e^{-(x-y)/\lambda}}{\lambda}\,dy. \tag{5}$$

The integral equals $\left(e^{-\ell/\lambda}-e^{-x/\lambda}\right)/\lambda$. Its second part cancels the cathode term, and what remains is

$$g(x)=\begin{cases}0, & x<\ell,\\[2pt] \dfrac{1}{\lambda}\,e^{-\alpha/E}, & x>\ell.\end{cases} \tag{6}$$

So the damage begins at a distance $\ell$ from the cathode and is uniform from there to the anode. The number of attempts per unit length is $1/\lambda$, which does not depend on the field, so the count adds no power of $E$.

## Step 3: the voltage threshold

The damaged zone $\ell<x<d$ exists if $\ell<d$. With (2) and $V=Ed$ this reads

$$\frac{U}{eE}<d\quad\Longleftrightarrow\quad eV>U. \tag{7}$$

For $eV\le U$ the zone has no width. Energy conservation gives the same answer: an electron that starts with zero kinetic energy cannot gain more than $eV$ on the whole way. In terms of the field, the threshold is

$$E_{\rm th}=\frac{U}{ed}. \tag{8}$$

It moves to a higher field when the spacing shrinks.

## Step 4: Poole-Frenkel supply

Take a trap that is neutral when it holds its electron and carries the charge $+e$ when empty. Let $\varepsilon=\varepsilon_r\varepsilon_0$ be the permittivity that screens this charge. At a distance $r$ from the trap, on the side towards the anode, the potential energy of the electron is

$$W(r)=-\frac{e^2}{4\pi\varepsilon r}-eEr. \tag{9}$$

Setting $dW/dr=e^2/(4\pi\varepsilon r^2)-eE=0$ gives the top of the barrier at

$$r_m=\sqrt{\frac{e}{4\pi\varepsilon E}}. \tag{10}$$

There the two terms of (9) are equal, so

$$W(r_m)=-2eEr_m=-\beta\sqrt{E},\qquad \beta=\sqrt{\frac{e^3}{\pi\varepsilon}}. \tag{11}$$

The field lowers the emission barrier from its zero-field depth $\phi$ to $\phi-\beta\sqrt E$. This needs a barrier that still exists, which means

$$E<E_b=\left(\frac{\phi}{\beta}\right)^2. \tag{12}$$

Next I need the density $n$ of mobile electrons. Let the densities of occupied and empty traps, $N_o$ and $N_e$, be fixed. Let the attempt frequency $\nu$ and the capture coefficient $c$ be independent of the field. In the steady state emission balances capture:

$$\nu N_o\,e^{-(\phi-\beta\sqrt E)/kT}=c\,n\,N_e. \tag{13}$$

Solving for $n$ and using $J=e\mu nE$ with the constant mobility $\mu$,

$$J=\sigma_0E\,\exp\!\left(-\frac{\phi-\beta\sqrt E}{kT}\right),\qquad \sigma_0=\frac{e\mu\nu N_o}{cN_e}. \tag{14}$$

The factor $E$ in front comes from the drift velocity. It is the origin of the factor $1/E$ in the lifetime.

## Step 5: from rate to lifetime

In the steady state $J/e$ electrons cross each unit area per unit time. Each makes $g(x)\,dx$ damaging collisions in a slab of thickness $dx$, and a fraction $p$ of these leaves a defect. In the damaged zone the defect density therefore grows at the rate

$$G=p\,\frac{J}{e}\,\frac1\lambda\,e^{-\alpha/E}. \tag{15}$$

By premise 5 this rate is constant in time. By (6) it is the same everywhere in the zone. The density reaches $N_c$ after

$$t=\frac{N_c}{G}=\frac{e\lambda N_c}{pJ}\,e^{\alpha/E}. \tag{16}$$

I insert (14) and collect the factors that do not depend on the field:

$$t=\frac{A}{E}\exp\!\left(-\gamma\sqrt E+\frac{\alpha}{E}\right),\qquad \gamma=\frac{\beta}{kT},\qquad A=\frac{e\lambda N_c}{p\,\sigma_0}\,e^{\phi/kT}. \tag{17}$$

This is (1). It holds for $E_{\rm th}<E<E_b$ under the six premises. The two signs in the exponent have separate origins: a larger field supplies more electrons, which gives $-\gamma\sqrt E$, and it shortens the flight that each of them needs, which makes $\alpha/E$ fall. Both changes shorten the life.

## Step 6: two kinds of field dependence

To compare the terms I use the local power of the field,

$$S=-\frac{d\ln t}{d\ln E}=1+\frac{\gamma\sqrt E}{2}+\frac{\alpha}{E}. \tag{18}$$

The three terms belong to the drift factor, the barrier lowering and the impact probability. The second grows with $E$ and the third falls. They are equal at

$$E_\times=\left(\frac{2\alpha}{\gamma}\right)^{2/3}, \tag{19}$$

and at any other field their ratio is

$$\frac{\alpha/E}{\gamma\sqrt E/2}=\left(\frac{E_\times}{E}\right)^{3/2}. \tag{20}$$

I call the lifetime $\sqrt E$-like where the barrier term is the largest in $S$, and $1/E$-like where the impact term is. As a function of $E$, expression (18) has the limits $S\to\gamma\sqrt E/2$ for $E\to\infty$ and $S\to\alpha/E$ for $E\to0$, in the sense that the ratio of the two sides tends to 1.

Neither limit is fully open to the model. The upper side ends at $E_b$, where the barrier is gone. The lower side ends at $E_{\rm th}$, where the damage stops. At the threshold the impact term has the value

$$\frac{\alpha}{E_{\rm th}}=\frac{U}{e\lambda}\,\frac{ed}{U}=\frac d\lambda. \tag{21}$$

For the impact term to exceed the barrier term somewhere above the threshold, I need $E_{\rm th}<E_\times$.

The drift term could still be the largest of the three near $E_\times$. Away from $E_\times$ one of the other two terms is larger than their common value there, $\alpha/E_\times$. If $\alpha/E_\times>1$, the drift term is therefore never the largest.

## Step 7: what a straight-line extrapolation does

Suppose I know the lifetime at two fields and draw a straight line through the two values of $\ln t$. The direction of the error follows from a second derivative.

With $s=\sqrt E$ as the abscissa,

$$\ln t=\ln A-2\ln s-\gamma s+\frac{\alpha}{s^2},\qquad \frac{d^2\ln t}{ds^2}=\frac{2}{s^2}+\frac{6\alpha}{s^4}>0. \tag{22}$$

The curve is convex. Outside the interval between the two points a convex curve lies above its secant, so the $\sqrt E$ line predicts too short a life.

With $u=1/E$ as the abscissa,

$$\ln t=\ln A+\ln u-\frac{\gamma}{\sqrt u}+\alpha u,\qquad \frac{d^2\ln t}{du^2}=-\frac1{u^2}-\frac{3\gamma}{4u^{5/2}}<0. \tag{23}$$

The curve is concave, and the $1/E$ line predicts too long a life. For every field outside the fitted interval but inside $E_{\rm th}<E<E_b$, the two lines bracket the model.

The slope of the $\sqrt E$ line is not $\gamma$ either. For two fields $E_a<E_c$ I find from (17), after dividing the difference of $\ln t$ by $\sqrt{E_c}-\sqrt{E_a}$,

$$\gamma_{\rm app}=\gamma+\alpha\,\frac{\sqrt{E_a}+\sqrt{E_c}}{E_aE_c}+\frac{\ln(E_c/E_a)}{\sqrt{E_c}-\sqrt{E_a}}. \tag{24}$$

The middle term uses $1/E_a-1/E_c=(\sqrt{E_c}-\sqrt{E_a})(\sqrt{E_c}+\sqrt{E_a})/(E_aE_c)$. Both added terms are positive, so $\gamma_{\rm app}>\gamma$. Since $\gamma\propto\varepsilon_r^{-1/2}$, reading a permittivity from this slope gives

$$\varepsilon_{\rm app}=\varepsilon_r\left(\frac{\gamma}{\gamma_{\rm app}}\right)^2<\varepsilon_r. \tag{25}$$

## Step 8: temperature at fixed field

Let $\sigma_0$, $N_c$, $p$, $\lambda$, $U$, $\phi$ and $\varepsilon$ be independent of temperature. Then the temperature enters (17) through $e^{\phi/kT}$ and $\gamma$, and

$$E_A=\left.\frac{\partial\ln t}{\partial(1/kT)}\right|_E=\phi-\beta\sqrt E. \tag{26}$$

The activation energy is that of the electron supply. The damage energy $U$ does not appear in it, because the electron takes this energy from the field.

## Numerical illustration: a model SiOCH comb

I consider a comb with a line spacing of 40 nm at 400 K, stressed between 3 and 6 MV/cm. The model parameters are all assumed: a mean free path $\lambda$ of 2 nm, a damage energy $U$ of 3 eV, a relative permittivity $\varepsilon_r$ of 2.5 and a trap depth $\phi$ of 1.5 eV. The results below belong to this model.

**Range of validity.** From (17), $\alpha$ is 15.0 MV/cm. The threshold (8) lies at 0.750 MV/cm and the loss of the barrier (12) at 9.77 MV/cm, so the whole stress range is inside the model. At 3 MV/cm an electron needs a free flight of 10.0 nm, and by (3) a fraction 0.00674 of the flights reaches it. The activation energy (26) at this field is 0.669 eV.

**Which regime.** The crossover (19) is at 1.67 MV/cm, below the stress range and above the threshold. The comb is therefore tested on the $\sqrt E$-like side, and the $1/E$-like stretch lies between the threshold and the crossover. The common value $\alpha/E_\times$ is 8.99, which exceeds 1, so the drift term is never the largest. By (20) the impact term is still 0.415 times the barrier term at the lower end of the stress range, and 0.147 times at the upper end.

**Lifetimes.** As the reference reading I take a life of 100 s at 6 MV/cm. This fixes $A$, and (17) gives the other lifetimes as ratios:

| $E$ (MV/cm) | $\gamma\sqrt E/2$ | $\alpha/E$ | $S$ | $t$ (s) |
|---|---|---|---|---|
| 3.00 | 12.1 | 5.00 | 18.1 | 5.32 × 10⁷ |
| 4.50 | 14.8 | 3.33 | 19.1 | 2.96 × 10⁴ |
| 6.00 | 17.1 | 2.50 | 20.6 | 100 |

From the upper to the lower end of the range the life grows by a factor of 5.32 × 10⁵. This is the product of 2.00 from the drift factor, 2.18 × 10⁴ from the barrier lowering and 12.2 from the impact probability.

**Extrapolation.** Now I pretend to know the two upper rows of field, 4.50 and 6.00 MV/cm, and extrapolate to 3.00 MV/cm. The $\sqrt E$ line gives 2.53 × 10⁷ s, which is 0.476 of the model's value. The $1/E$ line gives 2.60 × 10⁹ s, which is 48.9 times that value. The model's 5.32 × 10⁷ s lies between them, as (22) and (23) require. The slope of the $\sqrt E$ line is 1.25 times $\gamma$, and by (25) it would be read as a relative permittivity of 1.61 in place of the assumed 2.5.